# Equal weights in the spinor addition theorem: a Mott polarimeter in a stray magnetic field

The addition theorem for spinor harmonics sums over the magnetic quantum number $m$ with the same weight for each $m$. In a scattering problem this is the statement that the phase shifts do not depend on $m$. A magnetic field acting during the flight of the electron adds to each phase shift a term linear in $m$, and its component normal to the detector plane gives a Mott polarimeter a left–right asymmetry even for an unpolarised beam.

## Conventions

Angular momenta are in units of $\hbar$. We write $\mathbf L=-i\,\mathbf r\times\nabla$ and $\mathbf J=\mathbf L+\boldsymbol\sigma/2$, where $\boldsymbol\sigma$ is the vector of Pauli matrices. The unit vector $\mathbf b$ is the quantisation axis, and $J_b=\mathbf b\cdot\mathbf J$. With Condon–Shortley phases and basis spinors $\chi_{m_s}$, the spinor harmonics are

$$\Omega_{\kappa m}(\mathbf n)=\sum_{m_s=\pm1/2}\langle l,m-m_s;\tfrac12,m_s\,|\,j,m\rangle\,Y_{l,m-m_s}(\mathbf n)\,\chi_{m_s}.$$

The label is $\kappa=-(l+1)$ for $j=l+\tfrac12$ and $\kappa=l$ for $j=l-\tfrac12$. Hence $|\kappa|=j+\tfrac12$, and a level $\kappa$ has $2|\kappa|$ values of $m$. We abbreviate $s_\kappa=\operatorname{sgn}\kappa$. The harmonics obey

$$J_b\,\Omega_{\kappa m}=m\,\Omega_{\kappa m},\qquad \boldsymbol\sigma\cdot\mathbf L\,\Omega_{\kappa m}=-(\kappa+1)\,\Omega_{\kappa m}.$$

For two unit vectors $\mathbf n$ and $\mathbf n'$ we set $\mu=\mathbf n\cdot\mathbf n'=\cos\theta$ and $\mathbf u=\mathbf n\times\mathbf n'$. Legendre polynomials $P_l$ have the argument $\mu$, and primes on them denote derivatives with respect to $\mu$. Operators act on $\mathbf n$ and on the left spinor index. In scattering, $\mathbf n'$ is the incoming and $\mathbf n$ the outgoing direction. The electron has charge $-e$, mass $m_e$, speed $\beta c$, Lorentz factor $\gamma$ and momentum $p=\hbar k$.

## Where the assumption enters

Start from a sum with arbitrary weights $w(m)$:

$$K_\kappa[w](\mathbf n,\mathbf n')=\sum_m w(m)\,\Omega_{\kappa m}(\mathbf n)\,\Omega^\dagger_{\kappa m}(\mathbf n').\tag{1}$$

This $2\times2$ matrix is the kernel of an operator that multiplies $\Omega_{\kappa m}$ by $w(m)$ and annihilates the harmonics of every other level.

**The assumption is $w(m)=1$ for each $m$.** The operator is then the projector onto the level $\kappa$, and this projector can be written without reference to the axis $\mathbf b$. Within the space of fixed $l$, the operator $\boldsymbol\sigma\cdot\mathbf L$ has the eigenvalue $l$ for $j=l+\tfrac12$ and $-(l+1)$ for $j=l-\tfrac12$. The combination

$$\Lambda_\kappa=\frac{|\kappa|-s_\kappa\,\boldsymbol\sigma\cdot\mathbf L}{2l+1}$$

therefore equals 1 on the level $\kappa$ and 0 on the other level with the same $l$. Replacing the sum (1) by $\Lambda_\kappa$ is the step that needs equal weights, because $\boldsymbol\sigma\cdot\mathbf L$ does not distinguish the values of $m$.

By the addition theorem for scalar harmonics, the projector onto fixed $l$ has the kernel $(2l+1)P_l/4\pi$. We apply $\Lambda_\kappa$ to it and use $\mathbf L P_l=-i\,\mathbf u\,P_l'$. The result is the addition theorem for spinor harmonics:

$$K_\kappa\equiv\sum_m\Omega_{\kappa m}(\mathbf n)\,\Omega^\dagger_{\kappa m}(\mathbf n')=\frac1{4\pi}\Big[\,|\kappa|\,P_l+i\,s_\kappa\,\boldsymbol\sigma\cdot\mathbf u\;P_l'\,\Big].\tag{2}$$

### Closed subshell

Here the weights are occupation numbers, and each equals 1. At $\mathbf n'=\mathbf n$ we have $\mathbf u=0$ and $P_l=1$, so the angular density is $\operatorname{Tr}K_\kappa(\mathbf n,\mathbf n)=|\kappa|/2\pi$. It is spherical and integrates to the electron number $2|\kappa|$.

### Mott amplitudes

Describe an electron of fixed energy by a two-component function $a(\mathbf n)$ of its momentum direction, with the spin referred to the rest frame. The scattering operator $\hat S$ of a static central potential commutes with $\mathbf J$ and with parity. Since $j$ and parity fix $\kappa$, Schur's lemma implies that $\hat S$ multiplies all harmonics of a level by one factor $e^{2i\delta_\kappa}$. Rotational invariance thus supplies the equal weights, and the scattering matrix is

$$M(\mathbf n,\mathbf n')=\frac{2\pi}{ik}\sum_\kappa\big(e^{2i\delta_\kappa}-1\big)K_\kappa=f+i\,g\,\boldsymbol\sigma\cdot\boldsymbol\nu,\qquad\boldsymbol\nu=\frac{\mathbf n'\times\mathbf n}{\sin\theta}.\tag{3}$$

Inserting (2), with $\mathbf u=-\boldsymbol\nu\sin\theta$, gives the direct amplitude $f$ and the spin-flip amplitude $g$:

$$\begin{aligned}f&=\frac1{2ik}\sum_{l\ge0}\Big[(l+1)\big(e^{2i\delta_{-l-1}}-1\big)+l\,\big(e^{2i\delta_l}-1\big)\Big]P_l,\\ g&=\frac{\sin\theta}{2ik}\sum_{l\ge1}\big(e^{2i\delta_{-l-1}}-e^{2i\delta_l}\big)P_l'.\end{aligned}\tag{4}$$

A beam of polarisation $\boldsymbol\zeta$ has the density matrix $(1+\boldsymbol\zeta\cdot\boldsymbol\sigma)/2$. For a detector that does not resolve spin, the cross section is the trace of this matrix with $M^\dagger M$:

$$\frac{d\sigma}{d\Omega}=I\,\big(1+S\,\boldsymbol\zeta\cdot\boldsymbol\nu\big),\qquad I=|f|^2+|g|^2,\qquad S=\frac{2\operatorname{Im}(fg^*)}{I}.\tag{5}$$

The number $S(\theta)$ is the Sherman function.

## The theorem with unequal weights

Each $\Omega_{\kappa m}$ is an eigenfunction of $J_b$, so a weight can be taken out of the sum as an operator:

$$K_\kappa[w]=w(J_b)\,K_\kappa.\tag{6}$$

For weights expanded in powers of $m$, the first correction to (2) is therefore proportional to the first moment

$$K^{(1)}_\kappa=\sum_m m\,\Omega_{\kappa m}(\mathbf n)\,\Omega^\dagger_{\kappa m}(\mathbf n')=J_b\,K_\kappa.$$

The orbital part of $J_b$ is $L_b=-i\,(\mathbf b\times\mathbf n)\cdot\nabla_{\mathbf n}$. Its action on the two building blocks of (2) is

$$L_b\,\mu=-i\,\mathbf b\cdot\mathbf u,\qquad L_b\,\mathbf u=-i\,\big[\mathbf n\,(\mathbf b\cdot\mathbf n')-\mu\,\mathbf b\big].$$

The spin part needs the product rule for Pauli matrices,

$$(\boldsymbol\sigma\cdot\mathbf b)(\boldsymbol\sigma\cdot\mathbf u)=\mathbf b\cdot\mathbf u+i\,\boldsymbol\sigma\cdot\big[\mathbf n\,(\mathbf b\cdot\mathbf n')-\mathbf n'(\mathbf b\cdot\mathbf n)\big].$$

Adding the two parts gives the addition theorem for the first moment:

$$\begin{aligned}4\pi K^{(1)}_\kappa={}&\tfrac12|\kappa|\,\boldsymbol\sigma\cdot\mathbf b\;P_l-i\big(|\kappa|-\tfrac12s_\kappa\big)(\mathbf b\cdot\mathbf u)\,P_l'\\&+s_\kappa\,\boldsymbol\sigma\cdot\Big[\tfrac12\mathbf n\,(\mathbf b\cdot\mathbf n')+\tfrac12\mathbf n'(\mathbf b\cdot\mathbf n)-\mu\,\mathbf b\Big]P_l'\\&+s_\kappa\,(\mathbf b\cdot\mathbf u)(\boldsymbol\sigma\cdot\mathbf u)\,P_l''.\end{aligned}\tag{7}$$

At $\mathbf n'=\mathbf n$, where $P_l'=l(l+1)/2$, this reduces to

$$K^{(1)}_\kappa(\mathbf n,\mathbf n)=\frac1{8\pi}\,\boldsymbol\sigma\cdot\Big\{|\kappa|\,\mathbf b+s_\kappa\,l(l+1)\big[\mathbf n\,(\mathbf b\cdot\mathbf n)-\mathbf b\big]\Big\}.$$

This matrix is traceless. A subshell whose occupations vary linearly with $m$ thus keeps a spherical number density and acquires a spin density. Scattering involves $\mathbf n'\ne\mathbf n$ and needs the whole of (7).

## A magnetic field supplies the weights

We extend the scattering problem to include the flight of the electron to and from the foil, under four premises.

1. A uniform field $B\mathbf b$ acts over a path length $d_1$ before the collision and $d_2$ after it. These lengths are the same for all directions.
2. On both legs the electron follows a ray governed by the Lorentz force. Its spin obeys the Thomas–Bargmann–Michel–Telegdi equation with the Dirac gyromagnetic factor 2.
3. The electron scatters once, and the collision is described by the field-free operator $\hat S$.
4. The vectors $\mathbf n'$ and $\mathbf n$ are the momentum directions at the start of the first leg and at the end of the second. The detectors select $\mathbf n$.

Under premise 2, momentum and rest-frame polarisation obey the same equation:

$$\frac{d\mathbf p}{dt}=\omega\,\mathbf b\times\mathbf p,\qquad\frac{d\boldsymbol\zeta}{dt}=\omega\,\mathbf b\times\boldsymbol\zeta,\qquad\omega=\frac{eB}{\gamma m_e}.$$

A leg of length $d_i$ takes the time $d_i/\beta c$, so it turns both vectors about $\mathbf b$ through the angle $\varphi_i=eBd_i/p$. A common rotation of direction and spin is generated by $J_b$:

$$\hat D(\varphi)=e^{-i\varphi J_b},\qquad\big(\hat D(\varphi)\,a\big)(\mathbf n)=e^{-i\varphi\,\boldsymbol\sigma\cdot\mathbf b/2}\,a(R^{-1}\mathbf n).$$

Here $R$ is the right-handed rotation through $\varphi$ about $\mathbf b$. The ray description leaves a scalar phase factor for each ray undetermined. It drops out of count rates, and we set it to 1.

The whole passage is $\hat D(\varphi_2)\,\hat S\,\hat D(\varphi_1)$. Because $\hat S$ commutes with $\mathbf J$, this product equals $\hat D(\varphi_1+\varphi_2)\,\hat S$. It is still diagonal in $\kappa$ and $m$, but its phase shifts now depend on $m$:

$$\delta_{\kappa m}=\delta_\kappa-\tfrac12\,m\,\varphi,\qquad\varphi=\frac{eB\,(d_1+d_2)}{p}.\tag{8}$$

The weights in (1) are accordingly $w(m)=e^{-im\varphi}$. We remove the unscattered beam, which is described by $\hat D(\varphi)$, and apply (6) to the rest. The scattering matrix in the field is

$$M_B(\mathbf n,\mathbf n')=\frac{2\pi}{ik}\sum_\kappa\big(e^{2i\delta_\kappa}-1\big)K_\kappa\big[e^{-im\varphi}\big]=e^{-i\varphi\,\boldsymbol\sigma\cdot\mathbf b/2}\,M(R^{-1}\mathbf n,\mathbf n').\tag{9}$$

## First correction to the amplitudes

Expand (9) for $|\varphi|\ll\sin\theta$ and for amplitudes that change little over an angle $\varphi$ around $\theta$. The first-order term is $\delta M=-i\varphi J_bM$, which is the sum in (3) with each $K_\kappa$ replaced by $-i\varphi K^{(1)}_\kappa$.

To express it through $f$ and $g$, introduce $\mathbf t=\boldsymbol\nu\times\mathbf n$, the direction of increasing $\theta$, and the components $b_\nu=\mathbf b\cdot\boldsymbol\nu$ and $b_t=\mathbf b\cdot\mathbf t$. To first order,

$$R^{-1}\mathbf n=\mathbf n-\varphi\,\mathbf b\times\mathbf n=\mathbf n-\varphi\,b_\nu\,\mathbf t+\varphi\,b_t\,\boldsymbol\nu.$$

The displacement along $\mathbf t$ changes the scattering angle. The displacement along $\boldsymbol\nu$ turns the scattering plane about the beam. The two changes are

$$\delta\theta=-\varphi\,b_\nu,\qquad\delta\boldsymbol\nu=\frac{\varphi\,b_t}{\sin\theta}\,\mathbf n'\times\boldsymbol\nu.$$

Together with the spin rotation in (9), they give

$$\delta M=-\varphi\,b_\nu\big(\partial_\theta f+i\,\partial_\theta g\;\boldsymbol\sigma\cdot\boldsymbol\nu\big)+\frac{i\varphi\,b_t\,g}{\sin\theta}\,\boldsymbol\sigma\cdot(\mathbf n'\times\boldsymbol\nu)-\frac{i\varphi}2\,\boldsymbol\sigma\cdot\mathbf b\,\big(f+i\,g\,\boldsymbol\sigma\cdot\boldsymbol\nu\big).\tag{10}$$

The coefficients of the unit matrix and of $i\,\boldsymbol\sigma\cdot\boldsymbol\nu$ are the corrections to the two Mott amplitudes:

$$\delta f=-\varphi\,b_\nu\big(\partial_\theta f-\tfrac12g\big),\qquad\delta g=-\varphi\,b_\nu\big(\partial_\theta g+\tfrac12f\big).\tag{11}$$

The part of $\mathbf b$ that lies in the scattering plane adds terms with components of $\boldsymbol\sigma$ in that plane, which (3) does not contain.

## First correction to the asymmetry

The spin rotation in (9) is unitary and cancels in $M_B^\dagger M_B$. The cross section is therefore (5), evaluated at $\theta+\delta\theta$ and $\boldsymbol\nu+\delta\boldsymbol\nu$.

Let the beam run along $z$, and place two identical small detectors at $\mathbf n_\pm=(\pm\sin\theta,0,\cos\theta)$. For them,

$$\boldsymbol\nu_\pm=\pm\hat{\mathbf y},\qquad\mathbf t_\pm=(\pm\cos\theta,0,-\sin\theta),\qquad\mathbf n'\times\boldsymbol\nu_\pm=\mp\hat{\mathbf x}.$$

Write $\lambda=\partial_\theta\ln I$, and let $N_0$ be the count in either detector for an unpolarised beam without field. To first order in $\varphi$ the counts are

$$\frac{N_\pm}{N_0}=1\pm S\,(\zeta_y+\varphi\,b_z\zeta_x)\mp\varphi\,b_y\lambda-\varphi\Big[b_y\,(\partial_\theta S+\lambda S)\,\zeta_y+b_x\,S\,\zeta_x\cot\theta\Big].\tag{12}$$

The asymmetry is $A=(N_+-N_-)/(N_++N_-)$. Expanding the quotient gives $A=S\zeta_y+\delta A$, with

$$\delta A=\varphi\Big\{b_x\,S^2\zeta_x\zeta_y\cot\theta-b_y\big[\lambda\,(1-S^2\zeta_y^2)-\zeta_y^2\,S\,\partial_\theta S\big]+b_z\,S\,\zeta_x\Big\}.\tag{13}$$

One term survives for an unpolarised beam:

$$A_0=-\varphi\,b_y\,\lambda.\tag{14}$$

For a field along $y$, the two detectors receive electrons that were scattered through $\theta-\varphi$ and $\theta+\varphi$, and $A_0$ is the asymmetry of the unpolarised cross section between these angles. An analysis that uses $\zeta_y=A/S$, as the equal-weight theorem prescribes, misreads the polarisation by $\delta A/S$.

## Size for Au at 120 keV

### Phase shifts of the model atom

We model each Au atom of the foil as a fixed, unscreened point charge with $Z$ = 79. All numbers below belong to this model. With the fine-structure constant $\alpha$, define

$$\eta=\frac{Z\alpha}{\beta},\qquad\bar\eta=\frac\eta\gamma,\qquad\rho_q=\sqrt{q^2-(Z\alpha)^2},\qquad q=|\kappa|.$$

Omitting the logarithmic Coulomb phase, which is common to all partial waves, the Dirac–Coulomb phase shifts are

$$e^{2i\delta_{\pm q}}=(q\mp i\bar\eta)\,C_q,\qquad C_q=\frac{\Gamma(\rho_q-i\eta)}{\Gamma(\rho_q+1+i\eta)}\,e^{i\pi(q-\rho_q)}.$$

The terms $-1$ in (4) add up to a delta function in the forward direction and are dropped for $\theta\ne0$. The derivatives of the Legendre polynomials are removed with the identities

$$(1-\mu)\big(P_q'+P_{q-1}'\big)=q\,(P_{q-1}-P_q),\qquad(1+\mu)\big(P_q'-P_{q-1}'\big)=q\,(P_{q-1}+P_q).$$

Three sums over $q\ge1$ then determine the amplitudes and their slopes:

$$U=\sum_q q^2C_q\,(P_{q-1}+P_q),\qquad V=\sum_q q\,C_q\,(P_{q-1}-P_q),\qquad W=\sum_q q^3C_q\,(P_{q-1}-P_q).$$

In terms of them, (4) becomes

$$f=\frac{U+i\bar\eta V}{2ik},\qquad g=\frac{-U\tan(\theta/2)+i\bar\eta V\cot(\theta/2)}{2ik},\tag{15}$$

and the same two identities give

$$\partial_\theta U=-W\cot(\theta/2),\qquad\partial_\theta V=U\tan(\theta/2).\tag{16}$$

The series are understood as limits with a smooth cutoff. We multiply each term by $\exp[-(q/q_0)^8]$ with $q_0$ = 40 and stop at $q$ = 60. As a check on this cutoff, replace $\rho_q$ by $q$. The sum $V$ then has the closed form

$$V_0=\frac{\Gamma(1-i\eta)}{\Gamma(1+i\eta)}\,\exp\big[i\eta\ln\sin^2(\theta/2)\big],$$

and (16) gives the corresponding $U_0$ and $W_0$. At the detector angle used below, the largest relative deviation of the three cut-off sums from these closed forms is 3.1 × 10⁻⁷.

### Field-free values

Take a kinetic energy of 120 keV and detectors at $\theta$ = 120°. Equations (5), (15) and (16) give:

| Quantity | Value |
|---|---|
| $\beta$ | 0.587 |
| $pc$ | 370 keV |
| $\eta$ | 0.983 |
| $\bar\eta$ | 0.796 |
| $I$ | 2.16 × 10⁻²¹ cm²/sr |
| $S$ | −0.413 |
| $\lambda$ | −1.14 per rad |
| $\partial_\theta S$ | −0.096 per rad |

### Corrections

We assume a stray field $B$ = 5 × 10⁻⁵ T and path lengths $d_1$ = 5 cm and $d_2$ = 5 cm. By (8), the rotation angle is $\varphi$ = 0.00405 rad, and the phase shifts of neighbouring $m$ differ by 0.00202 rad.

For a field normal to the scattering plane, (11) gives the relative changes $|\delta f/f|$ = 0.00350 and $|\delta g/g|$ = 0.00872. With $\mathbf b=\hat{\mathbf y}$, an unpolarised beam shows the asymmetry $A_0$ = 0.00460. It is positive because the field turns the beam towards the detector at $\mathbf n_+$ and the cross section falls with angle. The equal-weight analysis reads it as a polarisation $A_0/S$ = −0.0111. This offset is linear in $B$, so keeping its magnitude below a target of 0.001 requires $|B\,b_y|$ below 4.5 × 10⁻⁶ T.

For a polarised beam we assume $\zeta_x$ = 0.3 and $\zeta_y$ = 0.4. The field-free asymmetry is then $S\zeta_y$ = −0.165, and (13) gives the following corrections for the same field strength along each axis:

| Direction of $\mathbf b$ | $\delta A$ | Error $\delta A/S$ in $\zeta_y$ |
|---|---|---|
| $\hat{\mathbf x}$, across the beam in the detector plane | −4.78 × 10⁻⁵ | 1.16 × 10⁻⁴ |
| $\hat{\mathbf y}$, normal to the detector plane | 0.00450 | −0.0109 |
| $\hat{\mathbf z}$, along the beam | −5.02 × 10⁻⁴ | 0.00121 |

The field normal to the detector plane gives the largest of the three corrections. Its magnitude is 2.73 % of the field-free asymmetry.

## What survives a reversal of the polarisation

Suppose that $\boldsymbol\zeta$ can be reversed with the field and the geometry unchanged. The four counts define a cross ratio $Q$ and an asymmetry $A_\times$:

$$Q=\sqrt{\frac{N_+(\boldsymbol\zeta)\,N_-(-\boldsymbol\zeta)}{N_-(\boldsymbol\zeta)\,N_+(-\boldsymbol\zeta)}},\qquad A_\times=\frac{Q-1}{Q+1}.$$

By (12), the two factors in the numerator have the same field-free value. Their terms in $b_x$ and $b_y$ are opposite, and their terms in $b_z$ are equal. The same holds for the two factors in the denominator. The terms in $b_x$ and $b_y$ therefore cancel at first order, which leaves

$$A_\times=S\,\big(\zeta_y+\varphi\,b_z\,\zeta_x\big)+O(\varphi^2).\tag{17}$$

The false asymmetry (14) has dropped out. The remaining term turns the analysing axis about the beam, from $\hat{\mathbf y}$ to $\hat{\mathbf y}+\varphi\,b_z\,\hat{\mathbf x}$. It changes sign with $\boldsymbol\zeta$, as the signal does, so reversal does not separate the two. For the assumed beam and a field along $z$, it shifts the inferred $\zeta_y$ by 0.00121.

## Range of validity

Equations (2), (6) and (7) are identities for the spinor harmonics and need no dynamical premise. Equations (8) and (9) rest on a static central potential and on the four premises about the field, the rays, the single collision and the detected direction. Equations (10) to (14) and (17) are first order in $\varphi$, with $|\varphi|\ll\sin\theta$, and assume amplitudes that change little over an angle $\varphi$ around the detector angle. The numerical values further rest on the point-charge model of the Au atom and on the assumed field, path lengths and polarisation.